Finite-Size Shift of the Dirac 1S Level by Interior–Exterior Matching, part 1

(Sections cited here and not found follow in the second part.)

**Part I. The leading law**

A single electron in the ground state of a heavy ion has its greatest density at the nucleus. In the Dirac theory of a point charge the 1S density diverges weakly at the origin, as r^(2γ−2) with γ = √(1 − (Zα)²). A real nucleus spreads its charge over a few femtometres, and inside that region the attraction is weaker than the Coulomb law gives, so the level is raised. For a light atom the rise is proportional to the square of the nuclear radius R. For a heavy ion the divergence of the density changes the power, and the change of the potential inside the nucleus, measured in units of ħc/R, is of order Zα, which is not small, so the interior cannot be assumed to be a small perturbation however small R is. The question is how the shift depends on R and with what coefficient. The answer obtained here by matching is asymptotic: for mR → 0 at fixed Z the shift approaches C·(2ZαmR)^(2γ) mc², where C depends on Zα but not on R, and at finite R there are corrections that can be calculated.

The model is one electron in the static field of an infinitely heavy, uniformly charged sphere, with no radiative corrections. Units are ħ = c = m = 1, so lengths are measured in ħ/mc, energies in mc², and R stands for mR. Write a = Zα and assume 0 < a < 1. Outside the sphere V = −a/r. Inside, the enclosed fraction of the charge is r³/R³, so dV/dr = a r/R³, and integrating with V(R) = −a/R gives

V = −u(x)/R,  u(x) = a(3 − x²)/2,  x = r/R.  (1)

With upper spinor φ and lower spinor ζ the Dirac equation reads (E − V − 1)φ = σ·p ζ and (E − V + 1)ζ = σ·p φ, with p = −i∇. For an S₁/₂ state (κ = −1) take φ = (G/r)w and ζ = −i(F/r)(σ·r̂)w, where w is a constant two-spinor. Since σ·p φ = −i(G/r)′(σ·r̂)w, the second equation gives (G/r)′ = (E − V + 1)F/r. For the first use σ·∇(σ·A) = ∇·A + iσ·(∇×A) with the radial field A = (F/r)r̂, whose curl vanishes and whose divergence is (F/r)′ + 2F/r² = F′/r + F/r². The two factors of −i give σ·p ζ = −(F′/r + F/r²)w. Multiplying both results by r,

G′ = G/r + (E − V + 1)F,
F′ = −F/r − (E − V − 1)G.  (2)

The norm is ∫(G² + F²)dr. Because V is finite at r = R and the equations are of first order, G and F are continuous there, and so is their ratio. Below, Ψ denotes the pair (G, F) and Ψ₁·Ψ₂ means G₁G₂ + F₁F₂.

For the point nucleus try G₀ = N r^γ e^(−λr) and F₀ = cG₀ with constant c. The first equation of (2), divided by G₀, becomes γ/r − λ = 1/r + ac/r + (E₀ + 1)c, and the second becomes c(γ/r − λ) = −c/r − a/r − (E₀ − 1). The 1/r terms require ac = γ − 1 and c(γ + 1) = −a. Eliminating c gives (γ − 1)(γ + 1) = −a², that is γ² = 1 − a². The constant terms require λ = −(E₀ + 1)c and cλ = E₀ − 1, hence c² = (1 − E₀)/(1 + E₀). From the 1/r terms c² = (1 − γ)²/a² = (1 − γ)/(1 + γ), so E₀ = γ, and λ = (1 + γ)·a/(1 + γ) = a. The function G₀ has no node, which identifies it as the 1S state:

G₀ = N r^γ e^(−ar),  F₀ = c₊G₀,  E₀ = γ,  c± = (±γ − 1)/a.  (3)

The constant c₋ is defined here for later use. For the norm, 1 + c₊² = 2/(1 + γ) and ∫₀^∞ r^(2γ) e^(−2ar) dr = Γ(2γ + 1)/(2a)^(2γ+1), so

N² = (1 + γ)(2a)^(2γ+1) / [2Γ(2γ + 1)].  (4)

The energy shift is tied to the behaviour of the wave function near the nucleus by a Wronskian. Let Ψ solve (2) with energy E and potential V, let V₀ = −a/r, and define W = G₀F − F₀G. Differentiating and inserting (2) for each of the four functions,

W′ = [G₀F/r + (E₀ − V₀ + 1)F₀F] + [−G₀F/r − (E − V − 1)G₀G] + [F₀G/r + (E₀ − V₀ − 1)G₀G] − [F₀G/r + (E − V + 1)F₀F].

The 1/r terms cancel in pairs, the mass terms cancel within the F₀F terms and within the G₀G terms, and what remains, with ΔE = E − γ and δV = V − V₀, is

W′ = (δV − ΔE) Ψ₀·Ψ.  (5)

Outside the nucleus δV = 0. For a bound state W vanishes at infinity, so integrating from R outward gives −W(R) = −ΔE∫_R^∞ Ψ₀·Ψ dr. With ρ = F(R)/G(R) one has W(R) = G₀G(ρ − c₊), and

ΔE = G₀(R)G(R)(ρ − c₊) / ∫_R^∞ Ψ₀·Ψ dr.  (6)

No approximation has entered (6). It states that the shift measures how far the surface ratio ρ, which the interior dictates, departs from the value c₊ of the point state. To turn it into a formula the exterior solution near R is needed.

Outside the nucleus Ψ solves the pure Coulomb equations at an energy that is not a point eigenvalue. Continue this exterior solution to all r > 0 and call it Ψ(r; E). At small r the terms a/r dominate E ± 1, leaving G′ = G/r + aF/r and F′ = −F/r − aG/r. A power G = r^s, F = c r^s needs s − 1 = ac and c(s + 1) = −a, so s² = 1 − a² and s = ±γ with c = c±. Each power extends to a series r^s Σ (g_n, f_n) r^n. At order n the unknown pair appears as (s + n − 1)g_n − a f_n and a g_n + (s + n + 1)f_n, with right-hand sides made of the previous order multiplied by E ± 1. The determinant is (s + n)² − 1 + a² = n(n + 2s). For s = +γ it does not vanish. For s = −γ it vanishes when n = 2γ, which for 0 < γ < 1 means γ = 1/2, and that value is set aside until Part II. There are thus two solutions,

Ψ_reg = r^γ[(1, c₊) + O(r)],  χ = r^(−γ)[(1, c₋) + O(r)],

whose energy dependence begins at relative order r. The solution that decays at infinity is a combination

Ψ(r; E) = A(E)Ψ_reg + B(E)χ.  (7)

It depends smoothly on E near γ (its closed form in Part II shows this), and it is normalised so that Ψ(r; γ) = Ψ₀. Then A(γ) = N, B(γ) = 0, and A = N[1 + O(ΔE)].

The coefficient B follows from (5) applied to the continued solution, for which δV = 0 everywhere. Integrating from r to infinity gives W(r) = ΔE∫_r^∞ Ψ₀·Ψ dr. Now let r → 0. The regular part of Ψ contributes to W a quantity that vanishes with r. The irregular part contributes N r^γ · B r^(−γ)(c₋ − c₊) = −2γNB/a, since c₋ − c₊ = −2γ/a. The integral converges at the origin because r^γ r^(−γ) is bounded, it equals 1 at E = γ, and it is smooth in E. Therefore

ΔE = −(2γN/a) B [1 + O(ΔE)].  (8)

An upward shift requires a negative admixture of the irregular solution, and the size of that admixture is what the nucleus fixes.

Inside, use x = r/R as the variable and write g(x), f(x) for G, F. Multiplying (2) by R,

g′ = g/x + [u + R(1 + E)]f,
f′ = −f/x − [u − R(1 − E)]g.  (9)

The radius appears in (9) through the products R(1 ± E) and nowhere else. As R → 0 they drop out, and the interior becomes the problem of a massless particle at zero energy in the fixed potential u(x), whose strength is a. Near x = 0 the solutions behave as g ~ x, f ~ x² or as f ~ 1/x, g ~ constant. The second has ∫f²dx divergent and is rejected. For the first put g = Σ p_k x^(2k+1) and f = Σ q_k x^(2k+2) with p₀ = 1. Then g′ − g/x = Σ 2k p_k x^(2k), and the coefficient of x^(2k) in uf is (a/2)(3q_(k−1) − q_(k−2)). Likewise f′ + f/x = Σ (2k + 3)q_k x^(2k+1), and the coefficient of x^(2k+1) in −ug is −(a/2)(3p_k − p_(k−1)). So

2k p_k = (a/2)(3q_(k−1) − q_(k−2)),
(2k + 3)q_k = −(a/2)(3p_k − p_(k−1)),  (10)

with coefficients of negative index equal to zero. The first values are q₀ = −a/2 and p₁ = −3a²/8. The origin is the one singular point of the equations at finite x, so the series converge for every x. Define

ρ₀ = f(1)/g(1) at R = 0,

a number that depends on a alone. For small R the surface ratio is ρ = ρ₀ + O(R).

Continuity of F/G at r = R now reads ρ(A G_reg + Bχ_G) = A F_reg + Bχ_F. At energy E the product AΨ_reg differs from Ψ₀ by a relative O(ΔE), so A G_reg → G₀ and A F_reg → c₊G₀. Solving for B,

B = −G₀(R)(ρ − c₊) / [ρχ_G(R) − χ_F(R)],

and with (8),

ΔE = (2γN/a) G₀(R)(ρ − c₊) / [ρχ_G(R) − χ_F(R)] · [1 + O(ΔE)].  (11)

To leading order G₀(R) = N R^γ, ρ = ρ₀ and ρχ_G − χ_F = R^(−γ)(ρ₀ − c₋), so

ΔE → (2γN²/a) R^(2γ) (ρ₀ − c₊)/(ρ₀ − c₋).

This shows where the power comes from. The interior imposes a ratio F/G that does not depend on R. The exterior can supply that ratio if the terms N r^γ and B r^(−γ) stand in a fixed proportion at r = R, which forces B/N ∝ R^(2γ). Inserting (4), (2γ/a)N² = (2γ/a)(1 + γ)(2a)(2a)^(2γ)/[2Γ(2γ + 1)] = 2γ(1 + γ)(2a)^(2γ)/Γ(2γ + 1). Multiplying numerator and denominator of the last ratio by a gives a(ρ₀ − c±) = 1 ∓ γ + aρ₀. Hence, as R → 0 at fixed a,

ΔE → C(a)(2aR)^(2γ),
C(a) = [2γ(1 + γ)/Γ(2γ + 1)] · (1 − γ + aρ₀)/(1 + γ + aρ₀).  (12)

In ordinary units the shift is C·(2ZαmcR/ħ)^(2γ) mc². The uniform density entered through ρ₀ alone. Any spherical charge density that is nowhere negative, is confined to r ≤ R and has a shape that scales with R gives a potential −u(x)/R with some other u, the same exterior problem and the same power, with a different ρ₀.

The sign of C can be proved. Let ρ(x) = f/g in the massless problem. From (9) at R = 0, ρ′ = f′/g − ρg′/g, which is the Riccati equation

ρ′ = −2ρ/x − u(1 + ρ²),  ρ(0) = 0.  (13)

At ρ = 0 the slope is −u < 0, and near the origin ρ ≈ −ax/2, so ρ starts negative and cannot cross zero upward. To bound it from below, add and subtract (a/x)(1 + ρ²). The roots of aρ² + 2ρ + a are (−1 ± γ)/a = c±, so

ρ′ = −(a/x)(ρ − c₊)(ρ − c₋) + (a/x − u)(1 + ρ²),
a/x − u = a(2 − 3x + x³)/(2x) = a(1 − x)²(2 + x)/(2x) ≥ 0.

The difference d = ρ − c₊ is positive near x = 0 because c₊ < 0, and it obeys d′ ≥ −(a/x)(ρ − c₋)d. While c₊ ≤ ρ < 0 the factor multiplying d is bounded on any interval that excludes the origin, so d can fall no faster than an exponential and stays positive up to x = 1. Thus c₊ < ρ₀ < 0. The ratio stays finite, so g has no zero inside the nucleus, and both 1 − γ + aρ₀ and 1 + γ + aρ₀ are positive. The leading shift is upward for every a in (0, 1).

For small a, (13) is solved order by order in the form (x²ρ)′ = −x²u(1 + ρ²). At first order x²ρ⁽¹⁾ = −(a/2)∫₀^x (3t² − t⁴)dt, so

ρ⁽¹⁾(x) = −(a/2)(x − x³/5),  ρ⁽¹⁾(1) = −2a/5.  (14)

There is no second-order term, because the right-hand side contains u times an even function of ρ. At third order ρ⁽³⁾(1) = −∫₀¹ x²u[ρ⁽¹⁾]²dx = −(a³/8)∫₀¹ (3 − x²)(x⁴ − 2x⁶/5 + x⁸/25)dx. Multiplying out, the integrand is 3x⁴ − (11/5)x⁶ + (13/25)x⁸ − x¹⁰/25, and the integral is 3/5 − 11/35 + 13/225 − 1/275 = (10395 − 5445 + 1001 − 63)/17325 = 5888/17325. Dividing by 8,

ρ₀ = −2a/5 − 736a³/17325 + O(a⁵).

Each factor of (12) is now expanded to relative order a², using γ = 1 − a²/2 − a⁴/8:

1 − γ + aρ₀ = (a²/10)[1 + 10(1/8 − 736/17325)a²],
1 + γ + aρ₀ = 2 − a²/2 − 2a²/5 = 2(1 − 9a²/20),
2γ(1 + γ) = 2(1 − a²/2)(2 − a²/2) = 4(1 − 3a²/4),
Γ(2γ + 1) = Γ(3 − a²) = 2[1 − ψ(3)a²],

where ψ = Γ′/Γ. The leading a²/10 is the remnant of a²/2 − 2a²/5. The constants combine to (4/2)(a²/10)/2 = a²/10, and 9/20 − 3/4 = −3/10, so

C = (a²/10)[1 + f₀a² + O(a⁴)],  f₀ = 10(1/8 − 736/17325) − 3/10 + ψ(3) = 1.44796.  (15)

At a = 0.01 the high-precision eigenvalue described in Part II gives 1.44808 for the same combination, the difference being of the size of the neglected a² term. As a → 0 with a²|ln(2aR)| small, (2aR)^(2γ) → 4a²R² and

ΔE → (2/5)a⁴R².  (16)

This is the Schrödinger result. The 1S density at the origin is a³/π, and ∫δV d³r = 4πaR²∫₀¹ x²[1/x − (3 − x²)/2]dx = 4πaR²(1/2 − 1/2 + 1/10) = 2πaR²/5, and the product is (16). With ⟨r²⟩ = 3R²/5 for a uniform sphere it is (2/3)a⁴⟨r²⟩.

First-order perturbation theory with the Dirac point function can be compared with (12) directly. For R → 0 the exponential in G₀ is 1 inside the nucleus, N²(1 + c₊²) = (2a)^(2γ+1)/Γ(2γ + 1), and δV = (a/R)[1/x − (3 − x²)/2]. With s = 2γ,

⟨δV⟩ = [(2a)^(s+1)/Γ(s + 1)] · a R^s ∫₀¹ x^s[1/x − 3/2 + x²/2]dx.

The integral is 1/s − 3/[2(s + 1)] + 1/[2(s + 3)]. Over the common denominator 2s(s + 1)(s + 3) the numerator is 2(s² + 4s + 3) − 3(s² + 3s) + (s² + s) = 6, so the integral equals 3/[s(s + 1)(s + 3)], and

⟨δV⟩ → C_PT (2aR)^(2γ),  C_PT = 6a²/[2γ(2γ + 1)(2γ + 3)Γ(2γ + 1)].  (17)

The power agrees with (12), and for a → 0 the coefficient becomes 6a²/(2·3·5·2) = a²/10, in agreement with (15). At finite a the coefficients differ, and shrinking the nucleus does not remove the difference. The reason follows from (5) applied to the true eigenfunction over all r. W vanishes at both ends, so

ΔE = ∫₀^R δV Ψ₀·Ψ dr / ∫₀^∞ Ψ₀·Ψ dr.

Perturbation theory replaces Ψ by Ψ₀. In the denominator this is harmless as R → 0. In the numerator the whole integral lies inside the nucleus, where the true function is R^γ times a fixed shape in x, starting as x, while the point function is R^γ times x^γ. Both shapes are independent of R in the limit, because the dimensionless perturbation RδV = a/x − u(x) has strength a. The ratio C/C_PT is therefore a function of a alone. Its computed values are 0.989 at Z = 20, 0.927 at Z = 50, 0.777 at Z = 82 and 0.630 at Z = 100. At Z = 82 the numerical check confirms that the ratio of the high-precision shift to the perturbative integral at mR = 10⁻⁸ equals C/C_PT = 0.77711.

As R → 0 at fixed a, the shift approaches C(a)(2aR)^(2γ) with a positive coefficient set by the interior ratio ρ₀; first-order perturbation theory gives the same power but a different coefficient at finite a. What remains is to derive the correction of relative order R and to test the result numerically, with Z = 82 as the worked example.
